# No single relativistic contraction: three sizes of Au, Pb and Rn

Relativity does not multiply the size of an atom by one factor. The percentage change depends on what is called the size, and two reasonable measures can even change in opposite directions. For gold, lead and radon, local-density calculations give

| Atom, orbital | $r_{\max}$ | $\langle r\rangle$ | $R$ |
|---|---:|---:|---:|
| Au, 6s | −13.4 % | −14.3 % | −2.2 % |
| Pb, 6p₁/₂ | −11.2 % | −9.7 % | −5.5 % |
| Rn, 6p₃/₂ | +0.9 % | +2.6 % | −1.1 % |

Here $r_{\max}$ is the principal maximum of the radial density of the outermost occupied orbital, $\langle r\rangle$ is the mean radius of that orbital, and $R$ is the radius where the total electron density falls to $n_0=0.001$ electrons/bohr³. Each entry is $100(X_{\rm rel}/X_{\rm nr}-1)$, so a negative sign means contraction. Hartree atomic units are used, with $c=137.036$.

## A counter-example that can be solved by hand

Take one electron in the 1s state of a point nucleus of charge $Z<c$. Let $P$ and $Q$ be the large and small radial components, with $\int_0^\infty(P^2+Q^2)\,dr=1$. With the rest energy subtracted, the radial Dirac equations are

$$VP+c\left(-Q'+\frac{\kappa}{r}Q\right)=\varepsilon P,$$
$$c\left(P'+\frac{\kappa}{r}P\right)+(V-2c^2)Q=\varepsilon Q.$$

For 1s, $\kappa=-1$ and $V=-Z/r$. Try $P=Ar^\gamma e^{-\lambda r}$ and $Q=bP$, with constant $b$. Then $P'=(\gamma/r-\lambda)P$. The terms in $1/r$ and the constant terms must balance separately:

$$-Z-cb(\gamma+1)=0,\qquad c\lambda b=\varepsilon,$$
$$c(\gamma-1)-Zb=0,\qquad -c\lambda=(\varepsilon+2c^2)b.$$

The left-hand pair gives $b=-Z/[c(\gamma+1)]=-c(1-\gamma)/Z$. Equating the two forms,

$$Z^2=c^2(1-\gamma^2),\qquad \gamma=\sqrt{1-Z^2/c^2}.$$

The positive root is taken because it joins the state to the nonrelativistic one, $\gamma\to1$ as $c\to\infty$. For $Z<\sqrt3\,c/2\approx118.7$ it is also the only normalizable root. Inserting $\varepsilon=c\lambda b$ into the last equation gives $-\lambda(1+b^2)=2cb$. Multiplying the two forms of $b$ gives $b^2=(1-\gamma)/(1+\gamma)$, so $1+b^2=2/(1+\gamma)$ and

$$\lambda=-\frac{2cb}{1+b^2}=\frac{c^2(1-\gamma)(1+\gamma)}{Z}=Z.$$

The exponential rate is therefore the nonrelativistic one. Relativity changes the power of $r$ and the normalization:

$$D(r)=P^2+Q^2=\frac{(2Z)^{2\gamma+1}}{\Gamma(2\gamma+1)}\,r^{2\gamma}e^{-2Zr}.$$

The prefactor follows from $\int_0^\infty r^{2\gamma}e^{-2Zr}dr=\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}$. The limit $c\to\infty$ sets $\gamma=1$ and recovers the Schrödinger density.

**Maximum.** Setting $d\ln D/dr=2\gamma/r-2Z=0$ gives $r_{\max}=\gamma/Z$.

**Mean.** One more power of $r$ in the integral gives

$$\langle r\rangle=\frac{1}{2Z}\frac{\Gamma(2\gamma+2)}{\Gamma(2\gamma+1)}=\frac{2\gamma+1}{2Z}.$$

The ratios to the nonrelativistic values $1/Z$ and $3/(2Z)$ are $\gamma$ and $(2\gamma+1)/3$. The fractional contractions are thus $1-\gamma$ and $\tfrac23(1-\gamma)$. They differ by a factor $3/2$ for every $0<Z<c$, including the weakly relativistic regime, where $1-\gamma\simeq Z^2/(2c^2)$.

**Contour.** The density in space is $n=D/(4\pi r^2)$. With $x=2ZR$, the condition $n(R)=n_0$ becomes

$$x+2(1-\gamma)\ln x=\ln\frac{(2Z)^3}{4\pi\,\Gamma(2\gamma+1)\,n_0}.$$

The root is unique because $n\propto r^{2\gamma-2}e^{-2Zr}$ decreases with $r$.

For $Z=80$, $\gamma=0.81191$. The maximum moves from 0.01250 to 0.01015 bohr, a change of −18.8 %. The mean ratio is $(2\times0.81191+1)/3=0.8746$, a change of −12.5 %. Without relativity the logarithmic term vanishes and $\Gamma(3)=2$, so

$$R_{\rm nr}=\frac{1}{160}\ln\frac{160^3}{8\pi\times0.001}=0.1182\ {\rm bohr}.$$

The relativistic equation gives 0.1134 bohr, a change of −4.1 %. One state of one electron thus has three different contractions.

The threshold matters as well. As $n_0\to0$, the right-hand side of the contour equation, called $L$, grows without bound. Since $\ln x/x\to0$, $x/L\to1$. The relativistic and nonrelativistic $L$ differ by a constant, so $R_{\rm rel}/R_{\rm nr}\to1$. The relative contraction of the contour can be made as small as desired by going far enough out, while those of the maximum and mean stay fixed.

## The correct general statement

The three measures read different information from the density. A common factor for all three is an extra condition on the density change, not a consequence of relativity.

To prove this, change a normalized orbital density from $D$ to $D+tg$, with small $t$ and $\int g\,dr=0$, and the total density from $n$ to $n+th$. Assume a nondegenerate maximum, $D''(r_{\max})<0$, and a decreasing density at the contour. Define

$$k=-\left.\frac{d\ln n}{dr}\right|_{R}>0.$$

Differentiating $D'(r_{\max})+tg'(r_{\max})=0$ with respect to $t$ at $t=0$ gives the first relation below. The second follows from the definition of the mean. Differentiating $n(R)+th(R)=n_0$ gives $n'(R)\,dR/dt+h(R)=0$, and $n'(R)=-kn_0$ gives the third:

$$\frac{dr_{\max}}{dt}=-\frac{g'(r_{\max})}{D''(r_{\max})},$$
$$\frac{d\langle r\rangle}{dt}=\int_0^\infty r\,g(r)\,dr,\qquad \frac{dR}{dt}=\frac{h(R)}{kn_0}.$$

The maximum responds to a slope at one point, the mean to the whole orbital, and the contour to the total density at another point. They are independent. Move a little charge between two narrow intervals where $D>0$, both away from $r_{\max}$ and $R$. Then $g'(r_{\max})=0$ and, if no other orbital changes, $h(R)=0$. The mean nevertheless changes by the moved fraction times the distance moved. Conversely, add a little charge in a narrow interval around $R$, or tilt the slope of $D$ at $r_{\max}$, and compensate in two intervals away from both points. The two compensating amounts can be chosen to keep both the norm and the mean fixed, so only $R$, or only $r_{\max}$, moves. No rule can therefore infer one size change from another without further knowledge of the density change. The ion above shows that relativity itself produces unequal changes.

### Even uniform compression gives two factors

Suppose that the whole density is scaled without changing its shape or electron number:

$$n_\lambda(r)=\lambda^{-3}n(r/\lambda).$$

The factor $\lambda^{-3}$ keeps $\int4\pi r^2n_\lambda\,dr$ constant. Every radial maximum and mean scales as $\lambda$. For the contour, put $y=R_\lambda/\lambda$. Its condition is $\ln n(y)-3\ln\lambda=\ln n_0$. Differentiation with respect to $\ln\lambda$ at $\lambda=1$ gives

$$-kR\,\frac{d\ln y}{d\ln\lambda}-3=0.$$

Since $\ln R_\lambda=\ln y+\ln\lambda$,

$$\frac{d\ln R_\lambda}{d\ln\lambda}=1-\frac{3}{kR}.$$

Compression pulls the density inward but also raises it, and the second effect pushes the contour outward. For $kR>3$ the contour shrinks by less than the density is compressed. At $kR=3$ it is stationary to first order, and for $kR<3$ it expands. The cause is the fixed threshold, which brings in a length of its own, $n_0^{-1/3}=10$ bohr. A threshold scaled as $\lambda^{-3}$ would restore the common factor.

For nonrelativistic gold, $k=1.500$ bohr⁻¹ and $R=4.374$ bohr. The response is $1-3/(1.500\times4.374)=0.543$. It is 0.547 for lead and 0.650 for radon. A small uniform compression would thus move these contours by only 54 to 65 % of the compression. Directly solved contours of slightly scaled densities pass the test of this formula.

### The shift between two calculated densities

Expand $\ln n_{\rm rel}$ about the old contour and impose $n_{\rm rel}(R_{\rm rel})=n_0$:

$$\ln n_0\simeq\ln n_{\rm rel}(R_{\rm nr})-k_{\rm rel}(R_{\rm rel}-R_{\rm nr}),$$

where $k_{\rm rel}$ is evaluated at $R_{\rm nr}$. Hence

$$R_{\rm rel}-R_{\rm nr}\simeq\frac{1}{k_{\rm rel}}\ln\frac{n_{\rm rel}(R_{\rm nr})}{n_0}.$$

The expansion requires $k_{\rm rel}$ to vary little over the shift. In gold, relativity lowers the density at the old contour to 0.000844 bohr⁻³, and $k_{\rm rel}=1.740$ bohr⁻¹. The estimate is $\ln(0.844)/1.740\simeq-0.097$ bohr, which agrees with the solved shift.

## From one electron to the heavy atoms

The atoms are free, spherical and spin-unpolarized. Each orbital moves in $V=V_{\rm nuc}+V_H+v_{xc}$, with Slater exchange and VWN correlation. The nucleus is a uniformly charged sphere of radius $1.2A^{1/3}$ fm. For a spherical density, $\nabla^2V_H=-4\pi n$ becomes

$$(rV_H)''=-4\pi rn,$$

with $rV_H=0$ at the origin and $rV_H\to N$ far outside, for $N$ electrons. Orbitals, density and potential are recomputed until they agree.

The nonrelativistic reference is the limit of the same Dirac equations. For bound valence states and large $c$, the term $-2c^2Q$ dominates the other terms in $Q$ in the second equation, so

$$Q\simeq\frac{1}{2c}\left(P'+\frac{\kappa}{r}P\right).$$

Substitution into the first equation gives

$$VP+\frac12\left(-\frac{d}{dr}+\frac{\kappa}{r}\right)\left(P'+\frac{\kappa}{r}P\right)=\varepsilon P.$$

The two terms in $\kappa P'/r$ cancel. The derivative of $1/r$ leaves $\kappa P/r^2$, which joins $\kappa^2P/r^2$:

$$-\frac12P''+\left[V+\frac{\kappa(\kappa+1)}{2r^2}\right]P=\varepsilon P.$$

Both $\kappa=-(l+1)$ and $\kappa=l$ give $\kappa(\kappa+1)=l(l+1)$. Thus 6p₁/₂ and 6p₃/₂ have the same nonrelativistic partner, 6p. The expression for $Q$ also guides the numerical basis: if $P$ is built from splines $B_i$, $Q$ is built from $B_i'+\kappa B_i/r$. This kinetic balance lets the basis reproduce the Schrödinger limit.

The model leaves out the Breit interaction, quantum-electrodynamic corrections, relativistic corrections to the functional, and multiplet structure. The effect of these omissions on the tabulated changes was not calculated. The radii of the model are neither exact nor measured values.

## Gold: a contracting 6s and an expanding 5d₅/₂

The 6s maximum moves from 2.67 to 2.31 bohr and its mean from 3.31 to 2.84 bohr. The contour moves only from 4.37 to 4.28 bohr, or from 2.31 to 2.26 Å. As one explicit ratio, $4.2765/4.3735-1=-2.2$ %.

The contour does not belong to 6s alone. At the relativistic contour, 6s supplies 49 % of the density, 5d₅/₂ 35 % and 5d₃/₂ 16 %. The mean radius of 5d₅/₂ increases by 5.0 %, while that of 5d₃/₂ decreases by 0.5 %.

Two calculations separate the causes. Solving the Dirac equation in the nonrelativistic self-consistent potential isolates the direct effect of relativistic motion. Solving the Schrödinger equation in the relativistic self-consistent potential isolates the indirect effect of the changed potential. For the 6s mean these are −17.6 % and +3.7 %; for 5d₅/₂ they are −3.7 % and +9.5 %. The 6s contraction is therefore direct, partly offset by the indirect effect, and the 5d₅/₂ expansion is indirect. The sums, −13.9 % and +5.8 %, need not equal the full changes of −14.3 % and +5.0 %, because the two effects are not independent.

If the nonrelativistic 5d density is put back into the relativistic atom, all else being held fixed, the contour falls to 4.21 bohr. Its change is then −3.7 % instead of −2.2 %. The change of the 5d density thus opposes the contraction of the contour. It does not account for the whole gap between −2.2 % and −14 %: an unchanged 5d density still remains at the contour and dilutes the effect of 6s, and a fixed threshold follows even a uniform compression only in part (response 0.543 above). These two contributions were not separated.

Other thresholds give other answers. At 0.01 electrons/bohr³ the gold contour expands by 1.2 %; at 0.0001 it contracts by 6.0 %. Even "the contraction of the density contour" is incomplete without its threshold.

## Lead and radon: the spin–orbit partners matter

In lead the two outer p electrons are placed in 6p₁/₂. Together with 6s, this orbital supplies 98 % of the density at the contour, and both orbitals contract by about 10 % in the mean. If the density near $R$ were simply scaled by that amount, the response 0.547 would predict a contour change of about −5.5 %. The computed change is also −5.5 %, from 4.88 to 4.61 bohr (2.58 to 2.44 Å). The agreement to the last digit is accidental. The two mean contractions, 9.7 % and 10.8 %, give −5.3 % and −5.9 %, the response is only first order in the compression, and the real orbitals also change shape.

The occupation is part of the result. Spreading the two electrons statistically puts 2/3 of an electron in 6p₁/₂ and 4/3 in 6p₃/₂. The mean of 6p₁/₂ then changes by −11.6 % and that of 6p₃/₂ by +3.2 %. The contour contracts by only 2.9 %, about half as much as before.

In radon both 6p levels are full. The 6p₁/₂ mean contracts by 11.9 %, whereas the outermost orbital, 6p₃/₂, expands by 2.6 %. The contour nevertheless contracts, from 4.64 to 4.59 bohr (2.45 to 2.43 Å), although 6p₃/₂ supplies 81 % of the density there. The total density at the old contour has fallen by 8.6 %. Split by orbital, with the nonrelativistic 6p density shared 1:2 between the partners, 6p₁/₂ loses about 16.5 % of $n_0$ there and 6s about 4.4 %, while 6p₃/₂ gains about 12.3 %. The two 6p levels thus give only half of the drop, and 6s gives the other half. At the threshold 0.0001 the radon contour changes by only +0.03 %. In this local-density model, the contraction turns into an expansion close to this threshold. With the Latter tail introduced below, the turn comes earlier, near 0.0003.

## How far the percentages can be trusted

The local-density potential of a neutral atom decays too fast. An electron far outside should see the remaining ion through a potential $-1/r$. The Latter correction enforces this tail by replacing $V$ with $-1/r$ wherever $V$ lies above it. The changes, in the order $r_{\max}$, $\langle r\rangle$, $R$, become

- Au: −16.1 %, −16.3 %, −1.9 %
- Pb: −11.3 %, −9.7 %, −5.0 %
- Rn: +1.0 %, +3.7 %, −0.8 %

The gold orbital changes move by two to three percentage points, so their decimals describe the model and not the atom. The small difference between $r_{\max}$ and $\langle r\rangle$ in gold shrinks from 0.9 to 0.2 points and should carry no weight. The large gap between the gold orbital and its contour survives, as does the opposite sign in radon.

Basis and box errors are much smaller: enlarging both for gold alters no main percentage by more than about 0.002 points. The one-electron sizes agree with the exact formulas to a relative error of $5\times10^{-8}$. For neon, a separate Gaussian-basis calculation gives a contour of 2.9770 bohr, against 2.9775 bohr from the splines. These comparisons check the solution of the equations, not the accuracy of the density functional. The remaining values are in the numerical output.

A relativistic size change therefore needs more than a percentage. The measure must be named, together with the orbital or density threshold, the occupation, the nonrelativistic reference and the model used for the electrons.

## Computed values

```
speed of light: 137.035999 a.u.
one-electron ion Z=80: gamma = 0.81191
ion r_max: nonrel 0.012500, rel 0.010149 bohr, change -18.81 %
ion <r>: nonrel 0.018750, rel 0.016399 bohr, change -12.54 %
ion R(0.001): nonrel 0.118182, rel 0.113354 bohr, change -4.09 %
ion largest relative error of solved sizes: 5.2e-08
Ne R(0.001): spline 2.9775, Gaussian 2.9770 bohr
Au: Z=79, A=197, nuclear radius 1.319e-04 bohr
Au 6s1/2 r_max 2.6727->2.3141 bohr (-13.42 %), <r> 3.3127->2.8381 bohr (-14.33 %)
Au 5d3/2 r_max 1.2027->1.1934 bohr (-0.78 %), <r> 1.5803->1.5719 bohr (-0.53 %)
Au 5d5/2 r_max 1.2027->1.2357 bohr (+2.74 %), <r> 1.5803->1.6588 bohr (+4.97 %)
Au R(0.01): 2.9792->3.0152 bohr (+1.21 %)
Au R(0.001): 4.3735->4.2765 bohr (-2.22 %)
Au R(0.0001): 5.9857->5.6286 bohr (-5.97 %)
Au R(0.001): 2.314->2.263 angstrom
Au nonrel k = 1.5003 /bohr, scaling response dlnR/dln(lambda) = 0.5428
Au n_rel(R_nr) = 0.000844 /bohr^3, k_rel = 1.7398 /bohr; shift est. -0.0973, solved -0.0971 bohr
Au shares at R_rel: 6s1/2 49.2 %, 5d3/2 15.6 %, 5d5/2 35.1 %
Pb: Z=82, A=208, nuclear radius 1.344e-04 bohr
Pb 6s1/2 r_max 2.2155->1.9718 bohr (-11.00 %), <r> 2.6107->2.3300 bohr (-10.75 %)
Pb 6p1/2 r_max 2.7207->2.4158 bohr (-11.21 %), <r> 3.3908->3.0624 bohr (-9.68 %)
Pb R(0.01): 3.2173->3.1382 bohr (-2.46 %)
Pb R(0.001): 4.8806->4.6118 bohr (-5.51 %)
Pb R(0.0001): 6.6071->6.2224 bohr (-5.82 %)
Pb R(0.001): 2.583->2.440 angstrom
Pb nonrel k = 1.3581 /bohr, scaling response dlnR/dln(lambda) = 0.5474
Pb n_rel(R_nr) = 0.000674 /bohr^3, k_rel = 1.4599 /bohr; shift est. -0.2706, solved -0.2688 bohr
Pb shares at R_rel: 6s1/2 19.4 %, 6p1/2 78.9 %
Rn: Z=86, A=222, nuclear radius 1.373e-04 bohr
Rn 6s1/2 r_max 1.8491->1.6458 bohr (-10.99 %), <r> 2.1005->1.8639 bohr (-11.26 %)
Rn 6p1/2 r_max 2.1211->1.8756 bohr (-11.57 %), <r> 2.5279->2.2280 bohr (-11.86 %)
Rn 6p3/2 r_max 2.1211->2.1412 bohr (+0.95 %), <r> 2.5279->2.5939 bohr (+2.61 %)
Rn R(0.01): 3.3864->3.3066 bohr (-2.36 %)
Rn R(0.001): 4.6367->4.5862 bohr (-1.09 %)
Rn R(0.0001): 5.8887->5.8905 bohr (+0.03 %)
Rn R(0.001): 2.454->2.427 angstrom
Rn nonrel k = 1.8477 /bohr, scaling response dlnR/dln(lambda) = 0.6498
Rn n_rel(R_nr) = 0.000914 /bohr^3, k_rel = 1.7820 /bohr; shift est. -0.0505, solved -0.0505 bohr
Rn shares at R_rel: 6s1/2 2.5 %, 6p1/2 16.2 %, 6p3/2 81.3 %
Au 6s1/2 <r>: direct -17.61 %, indirect +3.72 %
Au 5d5/2 <r>: direct -3.70 %, indirect +9.52 %
Au R(0.001) with nonrel 5d density: 4.2111 bohr (-3.71 %)
Pb statistical 6p1/2: r_max -12.31 %, <r> -11.60 %
Pb statistical 6p3/2: r_max +1.21 %, <r> +3.18 %
Pb statistical R(0.001): -2.86 %
Au largest basis/box effect on a change: 0.00216 percentage points
Au Latter tail: r_max -16.08 %, <r> -16.31 %, R -1.86 %
Pb Latter tail: r_max -11.30 %, <r> -9.66 %, R -5.04 %
Rn Latter tail: r_max +1.05 %, <r> +3.72 %, R -0.84 %
```
